# Long-pulse uptake in atomic layer deposition when decomposing adsorbates free their sites

## Definitions and conventions

A surface carries $N$ equivalent adsorption sites per unit area. During a precursor pulse of length $t$, each site is empty or holds one adsorbate with one metal atom.

- $\theta(t)$ is the occupied fraction of sites, and $\Theta$ is its steady value under continued exposure.
- $U(t)$ is the number of metal atoms taken up since the pulse began, per site. It counts adsorbates and film together and can exceed 1.
- $a$ is the adsorption rate of an empty site, and $d$ the rate at which an adsorbate decomposes into film and frees its site. Both are in 1/s.
- $h$ is the film thickness made by one metal atom per site, so $hU$ is a thickness.

The basic model assumes that sites are independent and empty at $t=0$, that pressure and temperature are constant, that nothing desorbs, and that decomposition is a single memoryless step. If the coreactant then converts all remaining adsorbates to film and restores all sites, $hU(t)$ is the growth per cycle.

The "intercept" is the value at $t=0$ of the straight line that $U$ approaches for long pulses. The curve itself starts at $U(0)=0$.

## Simple case: no decomposition

With $d=0$, sites only fill: $\dot\theta=a(1-\theta)$. Every atom taken up is still an adsorbate, so

$$U=\theta=1-e^{-at}.$$

The long-pulse line is horizontal at height 1. This is ordinary self-limiting growth, with steady coverage 1 and intercept 1. It cannot tell whether the intercept is $\Theta$, $\Theta^2$ or another power, so decomposition has to be switched on.

## Decomposition switched on

Adsorption fills sites and decomposition empties them, while adsorption alone brings in metal:

$$\dot\theta=a(1-\theta)-d\,\theta,\qquad \dot U=a(1-\theta).$$

Write $K=a+d$. The first equation becomes $\dot\theta=a-K\theta$. Setting $\dot\theta=0$ gives $\Theta=a/K$, and therefore $\dot\theta=-K(\theta-\Theta)$. With $\theta(0)=0$,

$$\theta=\Theta\left(1-e^{-Kt}\right).$$

Put this into the uptake rate:

$$\dot U=a(1-\Theta)+a\Theta e^{-Kt}.$$

The first term is steady uptake. The second is the excess uptake while the surface is emptier than in the steady state. Integrating from 0 to $t$,

$$U=a(1-\Theta)t+\frac{a\Theta}{K}\left(1-e^{-Kt}\right).$$

Since $a/K=\Theta$,

$$\boxed{U(t)=a(1-\Theta)t+\Theta^2\left(1-e^{-Kt}\right)}$$

For $Kt\gg1$ this is a line with intercept $\Theta^2$. Its slope is $a(1-\Theta)=ad/K=d\Theta$: in the steady state, uptake equals decomposition.

The two factors of $\Theta$ have different origins. One is the initial coverage deficit, $\Theta-0$. The other is $a/K$, the adsorption rate multiplied by the time $1/K$ for which the deficit lasts. In thickness the intercept is $h\Theta^2$, so the statement "intercept equals coverage squared" needs uptake in atoms per site.

**Where the atoms are.** Let $D=U-\theta$ be the decomposed film per site. At late times $\theta\to\Theta$, so the line for $D$ has intercept

$$\Theta^2-\Theta=-\Theta(1-\Theta).$$

It is negative because film production $d\theta$ starts from zero. The adsorbates contribute $\Theta$ to the intercept, and the delayed film takes $\Theta(1-\Theta)$ away.

**Limits.** For $d\to0$, $\Theta\to1$ and the simple case returns. For $d\gg a$, $\Theta\approx a/d$ is small, the slope tends to $a$, and the line nearly passes through the origin: sites are freed so quickly that almost every one is available. For short pulses, use $1-e^{-Kt}\approx Kt-K^2t^2/2$ and $\Theta K=a$:

$$U\approx a(1-\Theta)t+a\Theta t-\tfrac12a^2t^2=at-\tfrac12a^2t^2.$$

To this order decomposition does not appear. Some film has formed, about $\tfrac12adt^2$ per site, but its metal was already counted when it adsorbed. Decomposition changes $U$ only when freed sites are refilled, which first matters at order $t^3$.

Numerical integration of the two balances for $d/a=0.05$, 0.3, 1 and 4 gave intercepts within $10^{-6}$ of $\Theta^2$.

## A worked case

Take rough parameters in the regime of titanium isopropoxide on TiO$_2$ at 573 K. The relevant chemistry is that an adsorbed isopropoxide can lose propene and leave a hydroxyl group, which can serve as a new site.

At a precursor pressure $p=0.01$ Torr, the flux $F=p/\sqrt{2\pi mk_BT}$ is 8705 molecules per nm$^2$ per s, where $m$ is the molecular mass. With reaction probability $10^{-4}$ on an empty site and $N=1.0$ nm$^{-2}$,

$$a=\frac{10^{-4}\times8705}{1.0}=0.8705\ \text{s}^{-1}.$$

A decomposition barrier $E=1.55$ eV and a prefactor of $10^{13}$ s$^{-1}$ give $d=10^{13}e^{-E/k_BT}=0.2329$ s$^{-1}$. Hence

$$K=1.1033\ \text{s}^{-1},\quad \Theta=\frac{0.8705}{1.1033}=0.789,\quad \Theta^2=0.622.$$

The late slope is $0.2329\times0.789=0.184$ atoms per site per s. The film-only intercept is $-0.789\times0.211=-0.1665$.

One atom per site makes a thickness $h=N/n_f$, where $n_f$ is the number of TiO$_2$ units per volume of film. A density of 3.8 g/cm$^3$ gives $h=0.0349$ nm. The intercept is then 0.0217 nm, or 0.217 Å, and the late growth rate is 0.0064 nm/s.

A stochastic check used 400,000 separate sites, each alternating between exponentially distributed empty and occupied times. The line through its mean uptakes at 10 and 20 s has intercept $0.6224\pm0.0025$ (standard error), in agreement with $\Theta^2$.

## Reading the line from data

The distance of the curve below its line is $\Theta^2e^{-Kt}$. At 5 s, $U=1.5385$ and the line is at 1.5410, a gap of 0.0025. At 1 s the gap is $0.8062-0.5997=0.2065$.

A line drawn through the 1 s and 2 s points has slope $0.9214-0.5997=0.3217$ per s and intercept $0.5997-0.3217=0.278$, less than half the true 0.622. Through the 5 s and 10 s points, the slope is $(2.4596-1.5385)/5=0.1842$ per s and the intercept is $1.5385-0.921=0.617$, about 1% low.

If $h$ is unknown, the thickness intercept alone cannot give $\Theta$. The initial slope supplies the missing information. It is $a$ per site, and the late slope is $a(1-\Theta)$, so

$$\frac{\text{late slope}}{\text{initial slope}}=1-\Theta,\qquad h=\frac{\text{thickness intercept}}{\Theta^2}.$$

Here $0.1837/0.8704=0.211$, which returns $\Theta=0.789$ and $h=0.02172/0.622=0.0349$ nm. This reading requires the basic model to hold and a pulse short enough to show the initial slope. If that slope is instead taken as the uptake of a 0.5 s pulse divided by its length, the same formulas give $\Theta=0.742$ and an $h$ that is 13% too large. A constant background deposition that leaves the sites unchanged would add the same amount to both slopes. It would leave the intercept alone but spoil the ratio.

## Generalization 1: sites not fully restored

Let the pulse begin at coverage $\theta_0$, the leftovers being adsorbates that decompose at the same rate $d$. Sites blocked by an inert species are a different case. The deficit is now $\Theta-\theta=(\Theta-\theta_0)e^{-Kt}$, and the excess uptake is

$$a\int_0^\infty(\Theta-\theta)\,dt=\frac{a}{K}(\Theta-\theta_0)=\Theta(\Theta-\theta_0).$$

This is the new intercept for atoms taken up during the pulse. At $\theta_0=0$ it is $\Theta^2$. At $\theta_0=\Theta$ there is no transient and it vanishes. In the worked case, $\theta_0=0.1$ lowers it from 0.622 to 0.544.

## Generalization 2: desorption

Let adsorbates also desorb intact at rate $r$, and let $U$ be the net uptake. Now $K_r=a+r+d$ and $\Theta_r=a/K_r$. Metal remains either as adsorbate or as film, so

$$U=\theta+d\int_0^t\theta\,dt'.$$

From $\theta=\Theta_r(1-e^{-K_rt})$, the late value of the integral is $\Theta_rt-\Theta_r/K_r$. The intercept is therefore

$$\Theta_r\left(1-\frac d{K_r}\right)=\Theta_r\frac{a+r}{K_r}=\Theta_r^2\left(1+\frac ra\right).$$

For $r=0$ this is the square. For $d=0$ it equals $\Theta_r$, as it must when all retained metal is adsorbed.

A purge of length $t_p$ without precursor removes more. Coverage then decays as $\Theta_re^{-(r+d)t}$, and the desorbed amount is

$$r\int_0^{t_p}\Theta_re^{-(r+d)t}dt=\Theta_r\frac r{r+d}\left[1-e^{-(r+d)t_p}\right].$$

A desorption barrier of 1.75 eV with the same prefactor gives $r=0.0041$ s$^{-1}$. The intercept is 0.621 at pulse end and 0.611 after a 5 s purge, against $\Theta_r^2=0.618$. Desorption raises the intercept above the square during the pulse, and this purge takes it below.

## Generalization 3: decomposition with a memory

Return to $r=0$, but let an adsorbate hold its site for a random time $\tau$ with any distribution of finite second moment. Let $S(\tau)$ be the probability that it is still there at age $\tau$, and $g=a(1-\theta)$ the arrival rate. Present occupants are past arrivals that have survived:

$$\theta(t)=\int_0^tg(t')S(t-t')\,dt'.$$

A Laplace transform, marked by a hat and with variable $s$, turns this convolution into a product. Thus $\hat g=a/s-a\hat g\hat S$, and since $\hat U=\hat g/s$,

$$\hat U=\frac{a}{s^2\,[1+a\hat S(s)]}.$$

Late times correspond to small $s$, provided the transients die out. They do so for a finite chain of decomposition stages, whose linear rate equations relax exponentially to a single steady state. Integration by parts gives $\int_0^\infty S\,d\tau=\langle\tau\rangle$ and $\int_0^\infty\tau S\,d\tau=\langle\tau^2\rangle/2$, so $\hat S\approx\langle\tau\rangle-s\langle\tau^2\rangle/2$. Expanding the denominator to first order in $s$,

$$\hat U\approx\frac{a}{1+a\langle\tau\rangle}\frac1{s^2}+\frac{a^2\langle\tau^2\rangle}{2(1+a\langle\tau\rangle)^2}\frac1s.$$

The inverse transforms of $1/s^2$ and $1/s$ are $t$ and 1. The steady balance $\Theta=a(1-\Theta)\langle\tau\rangle$ gives $\Theta=a\langle\tau\rangle/(1+a\langle\tau\rangle)$, hence

$$\text{intercept}=\Theta^2\,\frac{\langle\tau^2\rangle}{2\langle\tau\rangle^2}.$$

A memoryless step has $\langle\tau^2\rangle=2\langle\tau\rangle^2$ and restores $\Theta^2$. For $n$ successive stages, each of rate $nd$, the mean is $1/d$ and the variance is $n/(nd)^2=1/(nd^2)$. Then $\langle\tau^2\rangle=(1+1/n)/d^2$, and the intercept is $\Theta^2(1+1/n)/2$.

At fixed $a$ and mean residence time, the coverage and late slope stay the same, but the intercept falls to 0.467 for two stages and 0.389 for four. Integration of the staged rate equations confirms both values. The square thus requires $\langle\tau^2\rangle=2\langle\tau\rangle^2$. One-step release meets this condition, while a chain of two or more equal stages does not.

## Generalization 4: unequal or crowded sites

**Unequal sites.** If each site keeps its own $d$, uptakes add and the intercept is the site average

$$\langle\Theta^2\rangle=\langle\Theta\rangle^2+\operatorname{var}\Theta\ge\langle\Theta\rangle^2.$$

Equality holds when all sites have the same coverage. A Gaussian barrier spread with standard deviation 0.03 eV gives an intercept of 0.608, while the square of the mean coverage is 0.597. This small shift depends on each site keeping its barrier. If the barrier is instead drawn anew for each adsorbate, as may happen when decomposition rebuilds the site, Generalization 3 applies. For a spread $\sigma$ it gives $\langle\tau^2\rangle/2\langle\tau\rangle^2=e^{(\sigma/k_BT)^2}=1.45$. The same 0.03 eV then gives $\Theta=0.818$, $\Theta^2=0.669$ and an intercept of 0.968. This value is approached slowly: the line through 10 and 20 s has intercept 0.79.

**Crowded sites.** Suppose that adsorption occupies one site but also needs one particular neighbour, picked at random in each attempt, to be empty. In mean field, which neglects correlations between neighbouring sites, its rate is $a(1-\theta)^2$. If any one of several neighbours were enough, the rate would be higher and the numbers below would change. The steady coverage obeys $a(1-\Theta)^2=d\Theta$. As a quadratic in $\theta$, the net rate has roots whose product is 1, so

$$\dot\theta=a(\Theta-\theta)(1/\Theta-\theta).$$

Changing the integration variable from $t$ to $\theta$,

$$\int_0^\infty(\Theta-\theta)dt=\int_0^\Theta\frac{d\theta}{a(1/\Theta-\theta)}=-\frac1a\ln(1-\Theta^2).$$

Since $U=\theta+d\int\theta\,dt$, the intercept is $\Theta-d\int_0^\infty(\Theta-\theta)dt$, or

$$\Theta+\frac da\ln(1-\Theta^2).$$

For small $\Theta$, insert $d/a=(1-\Theta)^2/\Theta$ and $\ln(1-\Theta^2)\approx-\Theta^2$. The result is $\Theta-\Theta(1-2\Theta)=2\Theta^2$ to leading order, twice the square. With the example's $a$ and $d$, mean field gives $\Theta=0.600$, its square is 0.359, and the intercept is 0.480. On a square lattice with immobile adsorbates, correlations lower the coverage to about 0.56 and the intercept to about 0.46, which is still well above the square.

## Generalization 5: a real gas pulse

Let the pressure rise as $1-e^{-t/\tau_g}$ and, after the valve closes, decay as $e^{-t/\tau_g}$. The rise withholds a dose $a\tau_g$ from an empty surface. To first order in $\tau_g$ this is a start delayed by $\tau_g$, which shifts the intercept by $-d\Theta\tau_g$. The tail supplies the same dose at coverage $\Theta$ and adds $a(1-\Theta)\tau_g=d\Theta\tau_g$. The two cancel to first order.

For $\tau_g=0.05$ s the estimated first shift is $-0.1837\times0.05=-0.0092$. Integration gives $-0.0090$ for filling alone and $+0.0004$ with clearing included.

The wafer also consumes precursor. Let $\alpha$ be the demand of an empty wafer at the undepleted pressure, divided by the precursor supply. In a stirred chamber with a quasi-steady gas balance, the pressure is reduced by the factor $1/[1+\alpha(1-\theta)]$. One face of a 300 mm wafer, with 500 sccm total flow at 1 Torr, has $\alpha=0.0275$. The intercept becomes 0.619 and the squared coverage 0.621. Chamber walls are not included and would increase the demand.

## Beside the real process

The parameters are rough choices for a titanium isopropoxide process hot enough for decomposition to compete with adsorption; they are not measured constants. With the response time $1/K=0.91$ s, pulses must last about 5 s before the curve of the basic model lies close to its line. Staged release relaxes more slowly and with a damped oscillation (decay rate 0.90 s$^{-1}$ for two stages, 0.635 s$^{-1}$ for four). One-step release is open to doubt, because the precursor carries several ligands. If two equal stages must finish before the site is free, with the mean residence time unchanged, the intercept drops by 25%, more than the desorption or gas effects sized above, or a barrier spread fixed to the sites. The same spread redrawn for each adsorbate would instead raise the intercept by more than 50%. Temperature matters too. With pressure, barrier and reaction probability fixed, the intercept is 0.692 at 568 K and 0.547 at 578 K, so a 5 K error changes it by 11 to 12% of its value at 573 K. Taking the square root of a measured intercept as a coverage therefore needs an independent value of $h$, a steady and known temperature, and separate support for the basic model: one-step release, little desorption, equal and independent sites, and an empty surface at the start of the pulse. In the mean-field crowded case above, for example, the root would be $\sqrt{0.480}=0.693$, while the coverage is 0.600. The remaining values are in the numerical output.

## Calculated quantities

```
temperature: 573 K; pressure: 0.01 Torr
precursor molar mass: 284.2 g/mol
reaction probability: 1e-04
site density: 1.0 per nm^2
decomposition barrier: 1.55 eV; prefactor: 1e+13 1/s
film density: 3.8 g/cm^3; TiO2: 79.87 g/mol
gas flux: 8705 per nm^2 per s
adsorption rate a: 0.8705 1/s
decomposition rate d: 0.2329 1/s
relaxation rate K: 1.1033 1/s; time 1/K: 0.9063 s
steady coverage: 0.7890
intercept, formula: 0.6224 atoms per site
intercept, integrated: 0.6224 atoms per site
intercept, stochastic: 0.6224 +- 0.0025
late slope: 0.1837 atoms per site per s
film-only intercept: -0.1665 atoms per site
full-layer thickness: 0.03490 nm
intercept thickness: 0.02172 nm
late growth rate: 0.00641 nm/s
pulse  0.5 s: coverage 0.3345, uptake 0.3558 per site, line 0.7143, thickness 0.01242 nm
pulse  1.0 s: coverage 0.5272, uptake 0.5997 per site, line 0.8062, thickness 0.02093 nm
pulse  2.0 s: coverage 0.7021, uptake 0.9214 per site, line 0.9899, thickness 0.03216 nm
pulse  5.0 s: coverage 0.7858, uptake 1.5385 per site, line 1.5410, thickness 0.05370 nm
pulse 10.0 s: coverage 0.7889, uptake 2.4596 per site, line 2.4596, thickness 0.08584 nm
pulse 20.0 s: coverage 0.7890, uptake 4.2967 per site, line 4.2967, thickness 0.14996 nm
initial slope read: 0.8704 atoms per site per s
coverage read from slopes: 0.7889
layer thickness read from curve: 0.03490 nm
intercept from 1 s and 2 s pulses: 0.2779 per site
start coverage 0.1: intercept 0.5435 per site
desorption barrier: 1.75 eV; rate: 0.00406 1/s
with desorption: coverage 0.7861, square 0.6179
with desorption, pulse end: intercept 0.6208
with desorption, 5 s purge: intercept 0.6114
2 decomposition stages: intercept 0.4668 per site
4 decomposition stages: intercept 0.3890 per site
barrier spread (std): 0.03 eV; mean coverage 0.7727
barrier spread: intercept 0.6076, square of mean 0.5971
crowded adsorption: coverage 0.5995, square 0.3594, intercept 0.4804
gas filling and clearing time: 0.05 s
intercept shift, filling only: -0.00899 per site
intercept shift, filling and clearing: 0.00039 per site
carrier flow: 500 sccm at 1.0 Torr total
initial demand over precursor supply: 0.0275
with depletion: coverage 0.7880, square 0.6209, intercept 0.6187
intercept at 568 K: 0.6921
intercept at 578 K: 0.5467
```
